# Piezoelectric stiffening of a [110] shear wave in GaAs: a program that tests the result

```python
# Result under test: in insulating zincblende GaAs a shear wave travelling along
# [110] and polarised along [001] has rho V^2 = c44 + e14^2/eps, which is about
# 0.4 percent above c44.
# c44: stiffness at constant electric field; e14: piezoelectric stress constant;
# eps: clamped permittivity; rho: mass density; V: phase speed;
# G: derivative of the displacement along the direction of travel.
# Material values are rough typical room-temperature values. SI units inside.
import itertools
import numpy as np
from scipy import constants as const
from scipy.linalg import cholesky, solve_triangular
from scipy.sparse import diags, identity, kron
from scipy.sparse.linalg import spsolve

e14 = 0.16
eps_rel = 12.9
eps = eps_rel * const.epsilon_0
c11, c12, c44 = 119e9, 54e9, 59e9
rho = 5320.0
temperature = 300.0
frequency = 1e9
extra = e14**2 / eps
ratio = extra / c44

# --- Symmetry: average random tensors over the 24 operations of the group Td
operations = []
for perm in itertools.permutations(range(3)):
    for signs in itertools.product([1, -1], repeat=3):
        if np.prod(signs) == 1:
            operations.append(np.diag(signs) @ np.eye(3)[list(perm)])
assert len(operations) == 24
rng = np.random.default_rng(4)
raw3 = rng.normal(size=(3, 3, 3))
raw3 = raw3 + raw3.transpose(0, 2, 1)
mean3 = sum(np.einsum('ai,bj,ck,ijk->abc', R, R, R, raw3)
            for R in operations) / 24
pattern = np.zeros((3, 3, 3))
for perm in itertools.permutations(range(3)):
    pattern[perm] = 1.0
assert abs(mean3[0, 1, 2]) > 1e-3
assert np.allclose(mean3, mean3[0, 1, 2] * pattern, atol=1e-12)
piezo = e14 * pattern

raw4 = rng.normal(size=(3, 3, 3, 3))
raw4 = raw4 + raw4.transpose(1, 0, 2, 3)
raw4 = raw4 + raw4.transpose(0, 1, 3, 2)
raw4 = raw4 + raw4.transpose(2, 3, 0, 1)
mean4 = sum(np.einsum('ai,bj,ck,dl,ijkl->abcd', R, R, R, R, raw4)
            for R in operations) / 24
n110 = np.array([1.0, 1.0, 0.0]) / np.sqrt(2)
acoustic = np.einsum('j,ijkl,l->ik', n110, mean4, n110)
assert np.allclose(acoustic[2], [0, 0, mean4[1, 2, 1, 2]], atol=1e-12)

# --- Polarisation made by the wave, from the full tensor
z_axis = np.array([0.0, 0.0, 1.0])
pol_110 = np.einsum('ikl,k,l->i', piezo, z_axis, n110)
assert np.allclose(pol_110, e14 * n110)

# --- Full elastic and Maxwell plane-wave problem
delta = np.eye(3)
stiff = (c12 * np.einsum('ij,kl->ijkl', delta, delta)
         + c44 * (np.einsum('ik,jl->ijkl', delta, delta)
                  + np.einsum('il,jk->ijkl', delta, delta)))
for axis in range(3):
    stiff[axis, axis, axis, axis] = c11


def maxwell_stiffness(direction, piezo_tensor):
    """rho V^2 of the sound wave polarised along z, no electrostatic assumption.

    State: displacement gradient, momentum density, D, B. The energy matrix
    and the symmetric flow matrix give all wave speeds of the coupled fields.
    """
    n = np.asarray(direction, float)
    coupling = np.einsum('ikl,l->ik', piezo_tensor, n)
    energy = np.zeros((12, 12))
    energy[:3, :3] = (np.einsum('j,ijkl,l->ik', n, stiff, n)
                      + coupling.T @ coupling / eps)
    energy[:3, 6:9] = -coupling.T / eps
    energy[6:9, :3] = -coupling / eps
    energy[3:6, 3:6] = delta / rho
    energy[6:9, 6:9] = delta / eps
    energy[9:, 9:] = delta / const.mu_0
    cross = np.array([[0, -n[2], n[1]], [n[2], 0, -n[0]], [-n[1], n[0], 0]])
    flow = np.zeros((12, 12))
    flow[:3, 3:6] = flow[3:6, :3] = delta
    flow[6:9, 9:] = cross
    flow[9:, 6:9] = -cross
    lower = cholesky(energy, lower=True)
    speeds, vectors = np.linalg.eigh(lower.T @ flow @ lower)
    states = solve_triangular(lower.T, vectors, lower=False)
    sound = [m for m in range(12) if 1e3 < speeds[m] < 1e5]
    assert len(sound) == 3
    best = max(sound, key=lambda m: abs(states[2, m])
               / np.linalg.norm(states[:3, m]))
    return rho * speeds[best]**2


angles = [0, 15, 30, 45]
direction_extra = []
for angle in angles:
    t = np.radians(angle)
    found = maxwell_stiffness([np.cos(t), np.sin(t), 0], piezo) - c44
    direction_extra.append(found)
    assert abs(found - extra * np.sin(2 * t)**2) < 1e-6 * extra
c_eff = maxwell_stiffness(n110, piezo)
assert abs(maxwell_stiffness(n110, -piezo) - c_eff) < 1e-6 * extra
assert abs(maxwell_stiffness(n110, 0 * piezo) - c44) < 1e-6 * extra
assert 0.0035 < c_eff / c44 - 1 < 0.0045


# --- Field energy from a finite-difference Poisson solution in the xy plane
def poisson_stiffness(mx, my, points=96):
    h = 1.0 / points
    x, y = np.meshgrid(np.arange(points) * h, np.arange(points) * h,
                       indexing='ij')
    wave = np.cos(2 * np.pi * (mx * x + my * y))
    ux, uy = 2 * np.pi * mx * wave, 2 * np.pi * my * wave

    def slope(f, axis):
        return (np.roll(f, -1, axis) - np.roll(f, 1, axis)) / (2 * h)

    px = piezo[0, 2, 0] * ux + piezo[0, 2, 1] * uy
    py = piezo[1, 2, 0] * ux + piezo[1, 2, 1] * uy
    source = (slope(px, 0) + slope(py, 1)) / eps
    line = diags([1, 1, -2, 1, 1], [1 - points, -1, 0, 1, points - 1],
                 shape=(points, points))
    one = identity(points)
    laplace = ((kron(line, one) + kron(one, line)) / h**2).tolil()
    laplace[0, 0] -= 1 / h**2      # fixes the free constant of the potential
    phi = spsolve(laplace.tocsc(), source.ravel()).reshape(points, points)
    field2 = slope(phi, 0)**2 + slope(phi, 1)**2
    return eps * field2.mean() / (ux**2 + uy**2).mean()


poisson_110 = poisson_stiffness(1, 1)
poisson_100 = poisson_stiffness(1, 0)
# the grid error is of second order, about 0.2 percent for 96 points
assert abs(poisson_110 / extra - 1) < 5e-3
assert poisson_100 < 1e-6 * extra

# --- Screening by mobile electrons, at fixed real wave number
v_bare, v_stiff = np.sqrt(c44 / rho), np.sqrt(c_eff / rho)
wave_number = 2 * np.pi * frequency / v_stiff
mobility = 0.7
mass_ratio = 0.067
thermal = const.k * temperature
diffusion = mobility * thermal / const.e


def remaining_fraction(density):
    """Part of the extra stiffness left, from the modes of the coupled system."""
    sigma = const.e * density * mobility
    k = wave_number
    # unknowns: G, velocity / v_bare, longitudinal D / e14
    field = np.array([-e14, 0, e14]) / eps
    stress = np.array([c44, 0, 0]) - e14 * field
    system = np.zeros((3, 3), complex)
    system[0, 1] = 1j * k * v_bare
    system[1] = 1j * k * stress / (rho * v_bare)
    system[2] = -sigma * field / e14
    system[2, 2] -= diffusion * k**2
    omegas = 1j * np.linalg.eigvals(system)
    omega = omegas[np.argmax(omegas.real)]
    measured = (rho * omega**2 / k**2 - c44) / extra
    formula = 1 / (1 + sigma / eps / (diffusion * k**2 - 1j * omega))
    assert abs(measured - formula) < 1e-7
    return measured.real


crossover = eps * thermal * wave_number**2 / const.e**2
densities = [1e13, crossover, 1e22]
fractions = [remaining_fraction(d) for d in densities]
assert fractions[0] > 0.999 and 0.4 < fractions[1] < 0.6
assert fractions[2] < 0.02
mass = mass_ratio * const.m_e
band_density = 2 * (mass * thermal / (2 * np.pi * const.hbar**2))**1.5
free_path = np.sqrt(thermal / mass) * mobility * mass / const.e

# --- Other neglected effects, from rough inputs
temp_slope = -1.2e-4          # relative change of c44 per kelvin
third_order = 270e9           # size of a third-order elastic constant
static_strain = 1e-3
lattice_constant = 0.565e-9
plane_spacing = lattice_constant / (2 * np.sqrt(2))
dispersion = (wave_number * plane_spacing)**2 / 12
eps_free = eps + e14**2 / c44
ratio_free = e14**2 / eps_free / c44

print(f"INPUT |e14| = {e14:.2f} C/m2")
print(f"INPUT relative permittivity = {eps_rel:.1f}")
print(f"INPUT c11, c12, c44 = {c11/1e9:.0f}, {c12/1e9:.0f}, {c44/1e9:.0f} GPa")
print(f"INPUT density = {rho/1000:.2f} g/cm3")
print(f"INPUT frequency = {frequency/1e9:.1f} GHz")
print(f"INPUT temperature = {temperature:.0f} K")
print(f"permittivity eps = {eps:.4e} F/m")
print(f"polarisation at strain G = 1e-6: {e14*1e-6*100:.2e} uC/cm2")
print(f"field size at strain G = 1e-6: {e14*1e-6/eps/1e5:.4f} kV/cm")
print(f"extra stiffness e14^2/eps = {extra/1e9:.4f} GPa")
print(f"relative rise from formula = {100*ratio:.3f} percent")
print(f"stiffened c44, Maxwell modes = {c_eff/1e9:.4f} GPa")
print(f"relative rise, Maxwell modes = {100*(c_eff/c44-1):.3f} percent")
print(f"extra stiffness, Poisson grid = {poisson_110/1e9:.4f} GPa")
for angle, value in zip(angles, direction_extra):
    print(f"extra at {angle} deg from [100] = {abs(value)/1e9:.4f} GPa")
print(f"speed without stiffening = {v_bare:.1f} m/s")
print(f"speed with stiffening = {v_stiff:.1f} m/s")
print(f"relative rise of speed = {100*(v_stiff/v_bare-1):.3f} percent")
print(f"wavelength = {2*np.pi/wave_number*1e6:.3f} um")
shift = frequency * (1 - v_bare / v_stiff)
print(f"frequency shift, fixed wavelength = {shift/1e6:.2f} MHz")
print(f"INPUT electron mobility = {mobility*1e4:.0f} cm2/Vs")
print(f"INPUT electron mass = {mass_ratio:.3f} free masses")
for d, f in zip(densities, fractions):
    print(f"electrons {d/1e6:.2e} cm^-3: part left = {f:.5f}")
print(f"density / band density, doped = {densities[2]/band_density:.3f}")
print(f"wave number x free path at speed sqrt(kT/m) = {wave_number*free_path:.3f}")
print(f"INPUT c44 slope = {100*temp_slope:.3f} percent/K")
print(f"warming that cancels the rise = {ratio/abs(temp_slope):.0f} K")
print(f"INPUT third-order constant, size = {third_order/1e9:.0f} GPa")
print(f"INPUT built-in strain = {static_strain:.3f}")
print(f"one third-order strain term / c44, size = {100*third_order*static_strain/c44:.2f}"
      " percent")
print(f"INPUT lattice constant = {lattice_constant*1e9:.3f} nm")
print(f"lattice dispersion, size = {100*dispersion:.1e} percent")
print(f"rise with free permittivity = {100*ratio_free:.3f} percent")
print(f"rise if |e14| is 10 percent lower = {100*ratio*0.9**2:.3f} percent")
print(f"rise if |e14| is 10 percent higher = {100*ratio*1.1**2:.3f} percent")
print("all assertions hold")
```

Output:

```
INPUT |e14| = 0.16 C/m2
INPUT relative permittivity = 12.9
INPUT c11, c12, c44 = 119, 54, 59 GPa
INPUT density = 5.32 g/cm3
INPUT frequency = 1.0 GHz
INPUT temperature = 300 K
permittivity eps = 1.1422e-10 F/m
polarisation at strain G = 1e-6: 1.60e-05 uC/cm2
field size at strain G = 1e-6: 0.0140 kV/cm
extra stiffness e14^2/eps = 0.2241 GPa
relative rise from formula = 0.380 percent
stiffened c44, Maxwell modes = 59.2241 GPa
relative rise, Maxwell modes = 0.380 percent
extra stiffness, Poisson grid = 0.2237 GPa
extra at 0 deg from [100] = 0.0000 GPa
extra at 15 deg from [100] = 0.0560 GPa
extra at 30 deg from [100] = 0.1681 GPa
extra at 45 deg from [100] = 0.2241 GPa
speed without stiffening = 3330.2 m/s
speed with stiffening = 3336.5 m/s
relative rise of speed = 0.190 percent
wavelength = 3.337 um
frequency shift, fixed wavelength = 1.89 MHz
INPUT electron mobility = 7000 cm2/Vs
INPUT electron mass = 0.067 free masses
electrons 1.00e+07 cm^-3: part left = 1.00000
electrons 6.54e+13 cm^-3: part left = 0.50119
electrons 1.00e+16 cm^-3: part left = 0.00649
density / band density, doped = 0.023
wave number x free path at speed sqrt(kT/m) = 0.131
INPUT c44 slope = -0.012 percent/K
warming that cancels the rise = 32 K
INPUT third-order constant, size = 270 GPa
INPUT built-in strain = 0.001
one third-order strain term / c44, size = 0.46 percent
INPUT lattice constant = 0.565 nm
lattice dispersion, size = 1.2e-06 percent
rise with free permittivity = 0.378 percent
rise if |e14| is 10 percent lower = 0.308 percent
rise if |e14| is 10 percent higher = 0.460 percent
all assertions hold
```
